# Does doubling a travelling-wave modulator's length halve its drive voltage?: verification in Python

```python
# Result under test: for a velocity-matched travelling-wave modulator,
#   V_pi = K / L_eff,  L_eff = (1 - exp(-alpha L)) / alpha,
# so doubling L multiplies V_pi by 1/(1 + exp(-alpha L)), not always by 1/2.
# K: low-frequency voltage-length product (V m); L: electrode length (m);
# alpha: microwave amplitude attenuation (Np/m); V_pi: peak-to-peak drive (V);
# n_m, n_g: microwave index and optical group index; f: drive frequency (Hz).
# With velocity mismatch, gamma = alpha + i*2*pi*f*(n_m-n_g)/c replaces alpha.
import numpy as np
from scipy.constants import c, mu_0
from scipy.integrate import quad, simpson, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

cm = 1e-2
K = 2.4 * cm
loss_db_cm_1GHz = 0.7
n_g = 2.25
f = 50e9
R_port = 50.0


def attenuation(freq):
    """Conductor loss in Np/m, proportional to the root of frequency."""
    return loss_db_cm_1GHz * np.sqrt(freq / 1e9) * np.log(10) / 20 / cm


def effective_length(L, alpha, dn=0.0, freq=f):
    """Closed formula."""
    gamma = alpha + 2j * np.pi * freq * dn / c
    return abs((1 - np.exp(-gamma * L)) / gamma)


def circuit_length(L, alpha, freq=f, n_m=n_g, Z=50.0, tan_loss=0.0):
    """Solve a ladder circuit, then sum node voltages seen by the light.
    The generator would deliver 1 V to a matched load."""
    N = int(round(L / 1e-5))
    dz = L / N
    w = 2 * np.pi * freq
    series = (2 * alpha * Z + 1j * w * Z * n_m / c) * dz
    shunt = 1j * w * n_m / (Z * c) * (1 - 1j * tan_loss) * dz
    y = 1 / series
    bands = np.zeros((3, N + 1), dtype=complex)
    bands[0, 1:] = -y
    bands[2, :-1] = -y
    bands[1, :] = 2 * y + shunt
    bands[1, [0, -1]] = y + shunt / 2 + 1 / R_port
    current = np.zeros(N + 1, dtype=complex)
    current[0] = 2 / R_port
    volts = solve_banded((1, 1), bands, current)
    z = np.linspace(0, L, N + 1)
    return abs(trapezoid(volts * np.exp(1j * w * n_g * z / c), z))


def wavefront_integrals(L, alpha, dn):
    """Real voltage integrated along light entering at many times."""
    z = np.linspace(0, L, 1501)
    entry = np.arange(720)[:, None] / 720 / f
    arrival = entry + n_g * z / c
    volts = np.exp(-alpha * z) * np.cos(
        2 * np.pi * f * (arrival - (n_g + dn) * z / c))
    return simpson(volts, x=z, axis=1)


def timed_length(L, alpha, dn):
    return np.ptp(wavefront_integrals(L, alpha, dn)) / 2


def integrated_length(L, alpha):
    return quad(lambda z: np.exp(-alpha * z), 0, L)[0]


alpha = attenuation(f)
lengths = np.array([0.5, 1, 2, 4, 8]) * cm

# Circuit solution against effective length and doubling factor.
circuit = np.array([circuit_length(L, alpha) for L in lengths])
formula = np.array([effective_length(L, alpha) for L in lengths])
assert np.allclose(circuit, formula, rtol=2e-3)
for i, L in enumerate(lengths[:-1]):
    assert abs(circuit[i] / circuit[i + 1] - 1 / (1 + np.exp(-alpha * L))) < 2e-3

# Removing attenuation from the matched line restores halving.
lossless_ratio = circuit_length(cm, 0.0) / circuit_length(2 * cm, 0.0)
assert abs(lossless_ratio - 0.5) < 1e-4

# Small-loss expansion, tested by direct integration.
short = 0.1 * cm
short_ratio = integrated_length(short, alpha) / integrated_length(2 * short, alpha)
assert abs(short_ratio - (0.5 + alpha * short / 4)) < 1e-5

# Real-time phase swing, including velocity mismatch.
for dn in (0.0, 0.02, 0.2):
    for L in (cm, 3 * cm):
        assert np.isclose(timed_length(L, alpha, dn),
                          effective_length(L, alpha, dn), rtol=1e-4)
V_amp = K / effective_length(2 * cm, alpha) / 2
phase = np.pi * V_amp / K * wavefront_integrals(2 * cm, alpha, 0.0)
transmission = np.cos(np.pi / 4 + phase / 2) ** 2
assert transmission.min() < 1e-4 and transmission.max() > 1 - 1e-4

# When does a longer, mismatched device need more voltage?
dn_large = 0.2
delta = 2 * np.pi * f * dn_large / c
outcomes = []
for L in np.arange(0.25, 3.01, 0.25) * cm:
    worse = timed_length(2 * L, alpha, dn_large) < timed_length(L, alpha, dn_large)
    predicted = np.cos(delta * L) < -np.exp(-alpha * L) / 2
    assert worse == predicted
    outcomes.append(worse)
assert any(outcomes) and not all(outcomes)
L_bad = 1.5 * cm
bad_ratio = timed_length(L_bad, alpha, dn_large) / timed_length(
    2 * L_bad, alpha, dn_large)
assert np.isclose(bad_ratio, 1 / abs(1 + np.exp(-(alpha + 1j * delta) * L_bad)),
                  rtol=1e-3)

# Bandwidth from direct integration against the closed formula.
root2 = np.sqrt(2)
x3 = float(np.real(root2 + lambertw(-root2 * np.exp(-root2))))
bandwidth = []
for L in (cm, 2 * cm):
    found = brentq(lambda g: integrated_length(L, attenuation(g * 1e9)) / L
                   - 1 / root2, 0.1, 1000)
    predicted = (x3 / (attenuation(1e9) * L)) ** 2
    assert np.isclose(found, predicted, rtol=1e-6)
    bandwidth.append(found)
assert np.isclose(bandwidth[0] / bandwidth[1], 4, rtol=1e-6)

# Best length for modulation slope when light is also attenuated.
optical_db_cm = 0.2
alpha_o = optical_db_cm * np.log(10) / 10 / cm
best = minimize_scalar(
    lambda x: -np.exp(-alpha_o * x * cm) * integrated_length(x * cm, alpha) / cm,
    bounds=(0.1, 20), method="bounded", options={"xatol": 1e-7}).x * cm
assert np.isclose(best, np.log(1 + alpha / alpha_o) / alpha, rtol=1e-4)

# At zero frequency, equal end resistances keep the mean voltage unchanged.
R_dc = 500.0
dc_mean = [circuit_length(L, R_dc / (2 * R_port), freq=0.0) / L
           for L in (cm, 2 * cm)]
assert np.allclose(dc_mean, 1, rtol=1e-7)

# Neglected effects at the example's own operating point.
tan_loss, Z_other, dn_small = 0.003, 45.0, 0.02
warming, resistance_slope = 60.0, 0.0034
hot_alpha = alpha * np.sqrt(1 + resistance_slope * warming)
cases = [
    ("index mismatch 0.02", dict(alpha=alpha, n_m=n_g + dn_small)),
    ("line impedance 45 ohm", dict(alpha=alpha, Z=Z_other)),
    ("dielectric loss tangent 0.003", dict(alpha=alpha, tan_loss=tan_loss)),
    ("electrode 60 K warmer", dict(alpha=hot_alpha)),
]
gap, strip_width, oxide, k_oxide = 5e-6, 50e-6, 5e-6, 1.4
power = V_amp ** 2 / (2 * R_port)
heating = 2 * alpha * power * oxide / (k_oxide * strip_width)
field = V_amp / gap / 1e8
rho_gold = 2.2e-8

print(f"Voltage-length product K = {K/cm:.2f} V cm")
print(f"Conductor loss at 1 GHz = {loss_db_cm_1GHz:.2f} dB/cm")
print(f"Optical group index = {n_g:.2f}; port resistance = {R_port:.0f} ohm")
print(f"Drive frequency = {f/1e9:.0f} GHz")
print(f"Loss at drive frequency = {alpha*cm*20/np.log(10):.3f} dB/cm")
print(f"Amplitude attenuation alpha = {alpha*cm:.4f} Np/cm")
print(f"Limiting effective length 1/alpha = {1/alpha/cm:.3f} cm")
print(f"Voltage floor K*alpha = {K*alpha:.3f} V")
for L, Le in zip(lengths, formula):
    ratio = Le / effective_length(2 * L, alpha)
    print(f"L={L/cm:.1f} cm: alpha*L={alpha*L:.3f}, L_eff={Le/cm:.3f} cm, "
          f"Vpi={K/Le:.3f} V, K/L={K/L:.3f} V, doubling factor={ratio:.3f}")
print(f"Largest circuit/formula difference = "
      f"{100*np.max(abs(circuit/formula-1)):.3f} %")
print(f"Lossless doubling factor, 1 to 2 cm = {lossless_ratio:.5f}")
for g in (10, 50, 100):
    a = attenuation(g * 1e9)
    r = integrated_length(cm, a) / integrated_length(2 * cm, a)
    skin = np.sqrt(2 * rho_gold / (2 * np.pi * g * 1e9 * mu_0))
    print(f"{g} GHz: factor 1 to 2 cm={r:.3f}, gold skin depth={skin*1e6:.2f} um")
print(f"3 dB electrical point: alpha*L = {x3:.4f} Np "
      f"= {x3*20/np.log(10):.2f} dB")
print(f"Bandwidth: 1 cm = {bandwidth[0]:.1f} GHz, 2 cm = {bandwidth[1]:.1f} GHz")
print(f"Large index mismatch = {dn_large:.2f}: factor {L_bad/cm:.1f} to "
      f"{2*L_bad/cm:.1f} cm = {bad_ratio:.3f}")
print(f"Its voltages = {K/timed_length(L_bad, alpha, dn_large):.3f} V and "
      f"{K/timed_length(2*L_bad, alpha, dn_large):.3f} V")
for name, options in cases:
    one = circuit_length(cm, **options)
    two = circuit_length(2 * cm, **options)
    print(f"{name}: Vpi(2 cm)={K/two:.3f} V, factor 1 to 2 cm={one/two:.3f}")
print(f"DC series resistance = {R_dc*cm:.1f} ohm/cm")
print(f"DC mean voltage / matched-load voltage at 2 cm = {dc_mean[1]:.6f}")
print(f"Optical loss = {optical_db_cm:.2f} dB/cm")
print(f"Optical transmission: 2 cm = {np.exp(-alpha_o*2*cm):.3f}, "
      f"4 cm = {np.exp(-alpha_o*4*cm):.3f}")
print(f"Length of greatest modulation slope = {best/cm:.2f} cm")
print(f"Sine amplitude for pi swing at 2 cm = {V_amp:.3f} V")
print(f"Microwave input power at 2 cm = {power*1e3:.2f} mW")
print(f"Electrode gap = {gap*1e6:.0f} um; peak gap field = {field:.5f} MV/cm")
print(f"Strip width = {strip_width*1e6:.0f} um; oxide = {oxide*1e6:.0f} um; "
      f"oxide conductivity = {k_oxide:.1f} W/(m K)")
print(f"Rough self-heating at input, 2 cm device = {heating:.3f} K")
print("finished without a failed check")
```

Output:

```
Voltage-length product K = 2.40 V cm
Conductor loss at 1 GHz = 0.70 dB/cm
Optical group index = 2.25; port resistance = 50 ohm
Drive frequency = 50 GHz
Loss at drive frequency = 4.950 dB/cm
Amplitude attenuation alpha = 0.5699 Np/cm
Limiting effective length 1/alpha = 1.755 cm
Voltage floor K*alpha = 1.368 V
L=0.5 cm: alpha*L=0.285, L_eff=0.435 cm, Vpi=5.516 V, K/L=4.800 V, doubling factor=0.571
L=1.0 cm: alpha*L=0.570, L_eff=0.762 cm, Vpi=3.148 V, K/L=2.400 V, doubling factor=0.639
L=2.0 cm: alpha*L=1.140, L_eff=1.193 cm, Vpi=2.011 V, K/L=1.200 V, doubling factor=0.758
L=4.0 cm: alpha*L=2.279, L_eff=1.575 cm, Vpi=1.524 V, K/L=0.600 V, doubling factor=0.907
L=8.0 cm: alpha*L=4.559, L_eff=1.736 cm, Vpi=1.382 V, K/L=0.300 V, doubling factor=0.990
Largest circuit/formula difference = 0.088 %
Lossless doubling factor, 1 to 2 cm = 0.50000
10 GHz: factor 1 to 2 cm=0.563, gold skin depth=0.75 um
50 GHz: factor 1 to 2 cm=0.639, gold skin depth=0.33 um
100 GHz: factor 1 to 2 cm=0.691, gold skin depth=0.24 um
3 dB electrical point: alpha*L = 0.7384 Np = 6.41 dB
Bandwidth: 1 cm = 83.9 GHz, 2 cm = 21.0 GHz
Large index mismatch = 0.20: factor 1.5 to 3.0 cm = 1.740
Its voltages = 3.657 V and 6.364 V
index mismatch 0.02: Vpi(2 cm)=2.025 V, factor 1 to 2 cm=0.642
line impedance 45 ohm: Vpi(2 cm)=2.121 V, factor 1 to 2 cm=0.638
dielectric loss tangent 0.003: Vpi(2 cm)=2.068 V, factor 1 to 2 cm=0.647
electrode 60 K warmer: Vpi(2 cm)=2.101 V, factor 1 to 2 cm=0.652
DC series resistance = 5.0 ohm/cm
DC mean voltage / matched-load voltage at 2 cm = 1.000000
Optical loss = 0.20 dB/cm
Optical transmission: 2 cm = 0.912, 4 cm = 0.832
Length of greatest modulation slope = 4.55 cm
Sine amplitude for pi swing at 2 cm = 1.006 V
Microwave input power at 2 cm = 10.11 mW
Electrode gap = 5 um; peak gap field = 0.00201 MV/cm
Strip width = 50 um; oxide = 5 um; oxide conductivity = 1.4 W/(m K)
Rough self-heating at input, 2 cm device = 0.082 K
finished without a failed check
```
